# The quantized trace of the circular injection rate in Weyl semimetals: verification in Python

```python
# Circular injection current: dj_a/dt = beta_ab (E x E*)_b, field E e^{-iwt} + c.c.
# Claim: beta_ab = (q/e)^3 * i * beta0 * B_ab, beta0 = pi e^3/h^2, electrons q = -e,
#   B_ab = (1/2pi) int d^3k (f_v-f_c) dE_cv/dk_a Omega^{vc}_b delta(E_cv - hbar w),
#   Omega^{vc} = i r_vc x r_cv, r_mn = i<u_m|grad u_n>.
# For two bands, with f_v-f_c = 1 on a closed resonant surface around one node and 0 on
# every other resonant piece, Tr B = C_v (lower-band Chern number of that surface), so
# Tr beta = i beta0 C with C = -C_v (upper band). Units: eV, angstrom, hbar = 1.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.integrate import quad

pi = np.pi
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)

def two_band(dfun):
    def H(k):
        d0, d = dfun(k)
        return d0[:, None, None]*np.eye(2) + np.einsum('ni,iab->nab', d, sig)
    return H, (lambda k: 2*np.linalg.norm(dfun(k)[1], axis=1))

def fermi(E, mu, kT):
    return (E < mu)*1.0 if kT == 0 else 0.5*(1 - np.tanh((E - mu)/(2*kT)))

def band_data(H, k, h=1e-5):
    E, U = np.linalg.eigh(H(k))
    dH = np.array([(H(k + h*e) - H(k - h*e))/(2*h) for e in np.eye(3)])
    V = np.einsum('nam,jnab,nbl->njml', U.conj(), dH, U)
    dE = (V[:, :, 1, 1] - V[:, :, 0, 0]).real
    r = [1j*V[:, :, m, 0]/(E[:, 0] - E[:, m])[:, None] for m in range(1, E.shape[1])]
    Om = [(1j*np.cross(x.conj(), x)).real for x in r]
    return E, dE, r[0], Om[0], sum(Om)

def resonance(model, c, om, smax, mu=0.0, kT=0.0, nth=48, nph=24):
    H, gap = model
    x, wx = np.polynomial.legendre.leggauss(nth)
    X, P = np.meshgrid(x, (np.arange(nph) + 0.5)*2*pi/nph, indexing='ij')
    st = np.sqrt(1 - X**2)
    n = np.stack([st*np.cos(P), st*np.sin(P), X], -1).reshape(-1, 3)
    lo, hi = np.zeros(len(n)), np.full(len(n), smax)
    assert np.all(gap(c + smax*n) > om)
    for _ in range(50):
        s = 0.5*(lo + hi)
        up = gap(c + s[:, None]*n) > om
        hi, lo = np.where(up, s, hi), np.where(up, lo, s)
    k = c + s[:, None]*n
    E, dE, r, Om, Omt = band_data(H, k)
    slope = np.sum(n*dE, 1)
    assert np.all(slope > 0)
    w = np.repeat(wx, nph)*(2*pi/nph)*s**2/slope*(fermi(E[:, 0], mu, kT) - fermi(E[:, 1], mu, kT))
    return dict(B=np.einsum('n,na,nb->ab', w, dE, Om)/(2*pi), k=k, w=w, dE=dE, r=r,
                full=np.sum(w*np.sum(dE*Omt, 1))/(2*pi))

def chern_lower(H, c, R, n=40):   # gauge-invariant link products on a sphere
    T, P = np.meshgrid(np.linspace(0, pi, n + 1), np.arange(n)*2*pi/n, indexing='ij')
    k = c + R*np.stack([np.sin(T)*np.cos(P), np.sin(T)*np.sin(P), np.cos(T)], -1).reshape(-1, 3)
    u = np.linalg.eigh(H(k))[1][:, :, 0].reshape(n + 1, n, -1)
    v = np.roll(u, -1, 1)
    o = lambda p, q: np.sum(p.conj()*q, -1)
    loop = o(u[:-1], u[1:])*o(u[1:], v[1:])*o(v[1:], v[:-1])*o(v[:-1], u[:-1])
    return -np.angle(loop).sum()/(2*pi)

def plaquette(H, k, h=2e-4):
    out = []
    for b, c in ((1, 2), (2, 0), (0, 1)):
        eb, ec = h/2*np.eye(3)[b], h/2*np.eye(3)[c]
        u = np.linalg.eigh(H(np.array([k-eb-ec, k+eb-ec, k+eb+ec, k-eb+ec])))[1][:, :, 0]
        out.append(-np.angle(np.prod([np.vdot(u[i], u[(i+1) % 4]) for i in range(4)]))/h**2)
    return np.array(out)

# lattice model
t, gam, a, k0a, mu, om0 = 1.0, 0.4, 4.0, pi/3, 0.3, 0.5
Mz = 2 + np.cos(k0a)
def lattice(g):
    return two_band(lambda k: (g*np.sin(k[:, 2]*a), t*np.stack(
        [np.sin(k[:, 0]*a), np.sin(k[:, 1]*a), Mz - np.cos(k*a).sum(1)], 1)))
lat = lattice(gam)
Kp, Km, smax = np.array([0, 0, k0a/a]), np.array([0, 0, -k0a/a]), 1.0/a
def total_B(model, om, m, kT=0.0, nth=48, nph=24):
    return sum(resonance(model, K, om, smax, m, kT, nth, nph)['B'] for K in (Kp, Km))
def analytic(k):   # curvature of lower band and gradient of the gap from the d vector
    s, c = np.sin(k*a), np.cos(k*a)
    d = t*np.stack([s[:, 0], s[:, 1], Mz - c.sum(1)], 1)
    z = 0*s[:, 0]
    J = [t*a*np.stack(v, 1) for v in ((c[:, 0], z, s[:, 0]), (z, c[:, 1], s[:, 1]), (z, z, s[:, 2]))]
    dn = np.linalg.norm(d, axis=1)
    Om = np.stack([np.sum(d*np.cross(J[b], J[c2]), 1)/(2*dn**3) for b, c2 in ((1, 2), (2, 0), (0, 1))], 1)
    return Om, np.stack([2*np.sum(d*j, 1)/dn for j in J], 1), dn

# three-band model
v3, u3, D3 = 2.0, 2.0, 2.0
def H3(k):
    H = np.zeros((len(k), 3, 3), complex)
    H[:, :2, :2] = v3*np.einsum('ni,iab->nab', k, sig)
    H[:, 0, 2] = u3*k[:, 2]
    H[:, 1, 2] = u3*(k[:, 0] + 1j*k[:, 1])
    H[:, 2, :2] = H[:, :2, 2].conj()
    H[:, 2, 2] = D3
    return H
def gap3(k):
    E = np.linalg.eigvalsh(H3(k))
    return E[:, 1] - E[:, 0]

# band curvature = sum of pair curvatures (small-loop Berry phase)
for H, kt in ((lat[0], np.array([0.05, -0.03, 0.2])), (H3, np.array([0.2, -0.1, 0.15]))):
    _, _, _, Op, Ot = band_data(H, kt[None, :])
    pl = plaquette(H, kt)
    assert np.max(abs(pl - Ot[0])) < 1e-4*np.max(abs(pl))
assert np.max(abs(pl - Op[0])) > 1e-2*np.max(abs(pl))

Cp, Cm = chern_lower(lat[0], Kp, 0.1), chern_lower(lat[0], Km, 0.1)
assert abs(Cp - 1) < 1e-8 and abs(Cm + 1) < 1e-8
Rp = resonance(lat, Kp, om0, smax, mu)
B = total_B(lat, om0, mu)
assert abs(np.trace(B) - Cp) < 1e-6
# d_x(k_x), d_y(k_y): curvature corrections are odd on the d sphere, B stays isotropic
assert np.allclose(B, np.eye(3)/3, atol=1e-6)

# curved node d = v(kx(1+lam kz), ky(1+lam kz), kz): diagonal splits, trace stays
O = np.zeros(3)
vc, lam = 2.0, 4.0
curved = two_band(lambda k: (0*k[:, 0], vc*np.stack(
    [k[:, 0]*(1 + lam*k[:, 2]), k[:, 1]*(1 + lam*k[:, 2]), k[:, 2]], 1)))
Bc = resonance(curved, O, om0, 0.3, nth=48, nph=8)['B']
ec = lam*om0/(2*vc)
Bzz_formula = 1/3 + ec*0.5*quad(lambda z: (1 - z*z)*z/(1 + ec*z), -1, 1)[0]
assert abs(np.trace(Bc) - chern_lower(curved[0], O, 0.1)) < 1e-6
assert abs(Bc[2, 2] - Bzz_formula) < 1e-6 and abs(Bc[2, 2] - 1/3) > 1e-2

# golden rule with E and E* against the d-vector curvature; rates in units of beta0
def golden(R, E):
    return -np.einsum('n,na,n->a', R['w'], R['dE'], abs(R['r'] @ E)**2)/pi
Oa, ga, _ = analytic(Rp['k'])
Ba = np.einsum('n,na,nb->ab', Rp['w'], ga, Oa)/(2*pi)
Er = np.array([0.3 + 0.8j, -0.5 + 0.2j, 0.7 - 0.4j])
odd = (golden(Rp, Er) - golden(Rp, Er.conj()))/2
assert np.allclose(odd, (-1j*Ba @ np.cross(Er, Er.conj())).real, atol=1e-7)

# window edges
x = brentq(lambda y: gam*np.sin(y) - t*(np.cos(k0a) - np.cos(y)) - mu, k0a, 1.5)
w_lo = 2*t*(np.cos(k0a) - np.cos(x))
x = brentq(lambda y: -gam*np.sin(y) + t*(np.cos(y) - np.cos(k0a)) - mu, 0, k0a)
w_hi = 2*t*(np.cos(x) - np.cos(k0a))
for o in (w_lo + 0.003, 0.3, 0.7, w_hi - 0.003):
    assert abs(np.trace(total_B(lat, o, mu)) - 1) < 1e-5
out_lo, out_hi = (np.trace(total_B(lat, o, mu, 0.0, 400, 8)) for o in (0.10, 0.92))
assert out_lo < 0.99 and out_hi < 0.99
kT = sc.k*300/sc.e
trT = np.trace(total_B(lat, om0, mu, kT))
assert 0.97 < trT < 1 - 1e-4
both = np.trace(total_B(lattice(0.0), om0, 0.0))
assert abs(both) < 1e-6

# whole Brillouin zone, Gaussian delta
N, sg = 128, 0.07
g = (np.arange(N) + 0.37)*2*pi/N
cx, sx = np.cos(g), np.sin(g)
gp = 2*t*np.sqrt(sx[:, None, None]**2 + sx[None, :, None]**2
                 + (Mz - cx[:, None, None] - cx[None, :, None] - cx[None, None, :])**2)
kb = g[np.argwhere(abs(gp - om0) < 6*sg)]/a
Ob, gb, dn = analytic(kb)
d0 = gam*np.sin(kb[:, 2]*a)
wb = (fermi(d0 - dn, mu, 0) - fermi(d0 + dn, mu, 0))*np.exp(-(2*dn - om0)**2/(2*sg**2))/(sg*np.sqrt(2*pi))
tr_bz = np.sum(wb*np.sum(gb*Ob, 1))*(2*pi/(N*a))**3/(2*pi)
assert abs(tr_bz - 1) < 2e-3

# linear anisotropic tilted node, overtilted node, double node, third band
M = 2*np.array([[1, 0.3, 0], [0.2, 0.8, 0.1], [-0.1, 0.2, -1.2]])
Bl = resonance(two_band(lambda k: (k @ np.array([0.3, -0.2, 0.4]), k @ M.T)), O, om0, 2.0, nth=48, nph=48)['B']
assert np.allclose(Bl, np.sign(np.linalg.det(M))*np.eye(3)/3, atol=1e-6)
kap = 2.0
tr2 = np.trace(resonance(two_band(lambda k: (kap*2*k[:, 2], 2*k)), O, om0, 2.0, nth=400, nph=4)['B'])
assert abs(tr2 - 1/kap) < 1e-2
dbl = two_band(lambda k: (0*k[:, 0], np.stack([8*(k[:, 0]**2 - k[:, 1]**2), 16*k[:, 0]*k[:, 1], 2*k[:, 2]], 1)))
trd = np.trace(resonance(dbl, O, om0, 2.0, nth=60, nph=8)['B'])
assert abs(trd - chern_lower(dbl[0], O, 0.15)) < 1e-6 and abs(trd - 2) < 1e-6
dev = []
for o in (0.05, 0.10):
    R = resonance((H3, gap3), O, o, 0.1, nth=24, nph=8)
    assert abs(R['full'] - 1) < 1e-7
    dev.append(1 - np.trace(R['B']))
lead = u3**2*0.05**2/(2*v3**2*D3**2)
expo = np.log2(dev[1]/dev[0])
assert abs(dev[0]/lead - 1) < 0.1 and abs(expo - 2) < 0.15

# real-time propagation: H(k - qA), qA = a0 exp(-t^2/2tau^2)(eps e^{-iwt} + c.c.)
tau, a0, dt = 20.0, 1e-4, 0.2
Eg = np.linspace(0.26, 0.74, 17)
dEg = Eg[1] - Eg[0]
Rs = [resonance(lat, Kp, o, smax, mu, nth=10, nph=8) for o in Eg]
kk = np.concatenate([R['k'] for R in Rs])
wv = np.concatenate([R['w'][:, None]*R['dE'] for R in Rs])*dEg/(2*pi)**3
I3 = np.eye(3)
eps = np.array([(I3[(j+1) % 3] + 1j*h*I3[(j+2) % 3])/np.sqrt(2) for h in (1, -1) for j in range(3)])
sk, ck = np.sin(kk*a).T[None], np.cos(kk*a).T[None]
def dvec(tt):
    al = (2*a*a0*np.exp(-tt**2/(2*tau**2))*(eps*np.exp(-1j*om0*tt)).real)[:, :, None]
    s, c = sk*np.cos(al) - ck*np.sin(al), ck*np.cos(al) + sk*np.sin(al)
    return t*s[:, 0], t*s[:, 1], t*(Mz - c.sum(1))
def rhs(d, S):   # dS/dt = 2 d x S
    return 2*np.array([d[1]*S[2] - d[2]*S[1], d[2]*S[0] - d[0]*S[2], d[0]*S[1] - d[1]*S[0]])
dh = np.array(dvec(1e4))
dh /= np.linalg.norm(dh, axis=0)
S, tt = -dh.copy(), -5*tau
d1 = dvec(tt)
for _ in range(int(round(10*tau/dt))):
    d2, d3 = dvec(tt + dt/2), dvec(tt + dt)
    k1 = rhs(d1, S); k2 = rhs(d2, S + dt/2*k1); k3 = rhs(d2, S + dt/2*k2); k4 = rhs(d3, S + dt*k3)
    S = S + dt/6*(k1 + 2*k2 + 2*k3 + k4)
    tt += dt
    d1 = d3
Jp = (0.5*(1 + np.sum(S*dh, 0))) @ wv          # particle current density after each pulse
flu = a0**2*np.sqrt(pi)*tau*(om0**2 + 1/(2*tau**2))   # int dw/2pi |qE(w)|^2
spec = Eg**2*a0**2*tau**2*np.exp(-((Eg - om0)*tau)**2)*dEg
for i in range(6):
    pred = -sum(s*golden(R, eps[i]) for s, R in zip(spec, Rs))/(4*pi)
    assert np.max(abs(Jp[i] - pred)) < 5e-3*flu/(12*pi)
tr_rt = sum(Jp[j, j] - Jp[j+3, j] for j in range(3))/2*4*pi/flu
assert abs(tr_rt - Cp) < 5e-3

# constants and worked numbers
b_si = pi*sc.e**3/sc.h**2
h_evfs = sc.h/sc.e*1e15
b0 = pi/h_evfs**2
pc = sc.physical_constants
b_au = b_si*(pc['atomic unit of electric potential'][0]*pc['atomic unit of time'][0])**2/sc.e
assert abs(b_au*4*pi - 1) < 1e-7
E0, trel = 1e-5, 100.0
rate = -b0*B[2, 2]*E0**2
even = b0*E0**2*(golden(Rp, eps[2]) + golden(Rp, eps[5]))[2]/2
print(f"t = {t} eV, gamma = {gam} eV, a = {a} A, k0 a = {k0a:.5f}, mu = {mu} eV")
print(f"node position k0 = {k0a/a:.5f} 1/A; node energies = +-{gam*np.sin(k0a):.5f} eV")
print(f"hbar v_x = {t*a:.4f} eV A, hbar v_z = {t*a*np.sin(k0a):.4f} eV A")
print(f"tilt ratio = {gam*np.cos(k0a)/(t*np.sin(k0a)):.4f}")
print(f"lower-band Chern number at +k0, -k0 = {Cp:.6f}, {Cm:.6f}")
print(f"quantized window = {w_lo:.4f} to {w_hi:.4f} eV")
print(f"surfaces merge at {2*t*(1-np.cos(k0a)):.4f} eV")
print(f"photon energy = {om0} eV")
print(f"B_xx, B_yy, B_zz = {B[0,0]:.6f}, {B[1,1]:.6f}, {B[2,2]:.6f}")
print(f"max off-diagonal B = {np.max(abs(B-np.diag(np.diag(B)))):.1e}")
print(f"Tr B = {np.trace(B):.6f}; Im Tr beta/beta0 = {-np.trace(B):.6f}")
print(f"Tr B, BZ sum ({N}^3, width {sg} eV) = {tr_bz:.4f}")
print(f"pulse: tau = {tau*h_evfs/(2*pi):.3f} fs, |qA|/hbar amplitude = {a0} 1/A")
print(f"Tr B, real-time propagation = {tr_rt:.4f}")
print(f"Tr B at 0.10 eV = {out_lo:.2f}, at 0.92 eV = {out_hi:.2f}")
print(f"kT(300 K) = {kT:.5f} eV, Tr B = {trT:.4f}")
print(f"|Tr B|, gamma = mu = 0 (both nodes) = {abs(both):.1e}")
print(f"curved node: v = {vc} eV A, lambda = {lam} A, epsilon = {ec:.3f}")
print(f"curved node diag B = {Bc[0,0]:.6f}, {Bc[1,1]:.6f}, {Bc[2,2]:.6f}")
print(f"curved node Tr B = {np.trace(Bc):.6f}")
print(f"curved node B_zz: integral {Bzz_formula:.6f}, leading order {1/3-2*ec**2/15:.6f}")
print(f"linear node det M = {np.linalg.det(M):.4f} (eV A)^3")
print(f"linear node diag B = {Bl[0,0]:.6f}, {Bl[1,1]:.6f}, {Bl[2,2]:.6f}")
print(f"overtilted node kappa = {kap}: Tr B = {tr2:.2f}")
print(f"double node: Tr B = {trd:.6f}")
print(f"third band: v = {v3} eV A, u = {u3} eV A, Delta = {D3} eV")
print(f"1 - Tr B at 0.05 eV = {dev[0]:.3e} (leading order {lead:.3e})")
print(f"1 - Tr B at 0.10 eV = {dev[1]:.3e}, exponent = {expo:.3f}")
print(f"h = {h_evfs:.6f} eV fs")
print(f"beta0 = {b_au:.6f} a.u. = {b0:.5f} e/(V^2 fs^2) = {b_si:.4e} A/(V^2 s)")
print(f"|E| = {E0} V/A, vacuum intensity = {2*sc.c*sc.epsilon_0*(E0*1e10)**2:.3e} W/m^2")
print(f"sigma+ along z, circular dj_z/dt = {rate:.4e} e/(A^2 fs^2)")
print(f"  = {rate*sc.e*1e50:.4e} A/(m^2 s)")
print(f"helicity-even dj_z/dt = {even:.3e} e/(A^2 fs^2)")
print(f"sum over x,y,z of circular rates = {-b0*np.trace(B)*E0**2:.4e} e/(A^2 fs^2)")
print(f"relaxation time = {trel} fs: j_z = {rate*trel:.4e} e/(A^2 fs)")
print(f"  = {rate*trel*sc.e*1e35:.4e} A/m^2")
print("success")
```

It prints:

```
t = 1.0 eV, gamma = 0.4 eV, a = 4.0 A, k0 a = 1.04720, mu = 0.3 eV
node position k0 = 0.26180 1/A; node energies = +-0.34641 eV
hbar v_x = 4.0000 eV A, hbar v_z = 3.4641 eV A
tilt ratio = 0.2309
lower-band Chern number at +k0, -k0 = 1.000000, -1.000000
quantized window = 0.1180 to 0.8766 eV
surfaces merge at 1.0000 eV
photon energy = 0.5 eV
B_xx, B_yy, B_zz = 0.333333, 0.333333, 0.333333
max off-diagonal B = 2.3e-14
Tr B = 1.000000; Im Tr beta/beta0 = -1.000000
Tr B, BZ sum (128^3, width 0.07 eV) = 1.0000
pulse: tau = 13.164 fs, |qA|/hbar amplitude = 0.0001 1/A
Tr B, real-time propagation = 0.9997
Tr B at 0.10 eV = 0.67, at 0.92 eV = 0.92
kT(300 K) = 0.02585 eV, Tr B = 0.9995
|Tr B|, gamma = mu = 0 (both nodes) = 1.6e-15
curved node: v = 2.0 eV A, lambda = 4.0 A, epsilon = 0.500
curved node diag B = 0.352082, 0.352082, 0.295837
curved node Tr B = 1.000000
curved node B_zz: integral 0.295837, leading order 0.300000
linear node det M = -7.2880 (eV A)^3
linear node diag B = -0.333333, -0.333333, -0.333333
overtilted node kappa = 2.0: Tr B = 0.50
double node: Tr B = 2.000000
third band: v = 2.0 eV A, u = 2.0 eV A, Delta = 2.0 eV
1 - Tr B at 0.05 eV = 3.125e-04 (leading order 3.125e-04)
1 - Tr B at 0.10 eV = 1.250e-03, exponent = 2.000
h = 4.135668 eV fs
beta0 = 0.079577 a.u. = 0.18368 e/(V^2 fs^2) = 2.9429e+10 A/(V^2 s)
|E| = 1e-05 V/A, vacuum intensity = 5.309e+07 W/m^2
sigma+ along z, circular dj_z/dt = -6.1226e-12 e/(A^2 fs^2)
  = -9.8095e+19 A/(m^2 s)
helicity-even dj_z/dt = 6.150e-13 e/(A^2 fs^2)
sum over x,y,z of circular rates = -1.8368e-11 e/(A^2 fs^2)
relaxation time = 100.0 fs: j_z = -6.1226e-10 e/(A^2 fs)
  = -9.8095e+06 A/m^2
success
```
